# Strain plots of cubic fibre-textured films under equibiaxial stress: test program

```python
# Result under test: a cubic film with fibre axis N along its normal and
# equibiaxial stress sigma has lattice strain linear in sin^2(psi), with slope
#   sigma*(s11-s12) for N = <001>   and   sigma*s44/2 for N = <111>.
# psi: tilt of the diffracting plane normal from the film normal.
# s11, s12, s44: cubic compliances (engineering shear strain); C: stiffnesses.
# Internal units: GPa for stress and stiffness, 1/GPa for compliance, nm.
import itertools
import numpy as np
from scipy.optimize import brentq

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
I3 = np.eye(3)


def tensor_from_matrix(matrix, shear_factor):
    """Fourth-rank tensor from a 6x6 matrix; shear_factor is 2 for compliance."""
    t = np.zeros((3, 3, 3, 3))
    for m, (i, j) in enumerate(PAIRS):
        for n, (k, l) in enumerate(PAIRS):
            f = (shear_factor if m > 2 else 1) * (shear_factor if n > 2 else 1)
            for a, b in {(i, j), (j, i)}:
                for c, d in {(k, l), (l, k)}:
                    t[a, b, c, d] = matrix[m, n] / f
    return t


def cubic(c11, c12, c44):
    """Stiffness tensor, compliance tensor and (s11, s12, s44)."""
    c = np.zeros((6, 6))
    c[:3, :3] = c12
    c[range(3), range(3)] = c11
    c[range(3, 6), range(3, 6)] = c44
    s = np.linalg.inv(c)
    return (tensor_from_matrix(c, 1), tensor_from_matrix(s, 2),
            (s[0, 0], s[0, 1], s[3, 3]))


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def film_frame(axis):
    normal = unit(axis)
    helper = I3[np.argmin(np.abs(normal))]
    t1 = unit(np.cross(helper, normal))
    return np.array([t1, np.cross(normal, t1), normal])


def film_strain(S, axis, stress):
    normal = unit(axis)
    return np.einsum('ijkl,kl->ij', S, stress * (I3 - np.outer(normal, normal)))


def strain_along(eps, axis, psi, phi):
    t1, t2, normal = film_frame(axis)
    n = np.cos(psi) * normal + np.sin(psi) * (np.cos(phi) * t1 + np.sin(phi) * t2)
    return n @ eps @ n


def line_coefficients(s, axis):
    """Derived intercept and slope per unit stress."""
    s11, s12, s44 = s
    if axis == (0, 0, 1):
        return 2 * s12, s11 - s12
    return (2 * s11 + 4 * s12 - s44) / 3, s44 / 2


def biaxial_modulus(s, axis):
    s11, s12, s44 = s
    if axis == (0, 0, 1):
        return 1 / (s11 + s12)
    return 6 / (4 * s11 + 8 * s12 + s44)


def stress_at_equal_strain(C, axis):
    """Film-frame stress for unit in-plane strain and a traction-free surface."""
    R = film_frame(axis)
    Cf = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C, optimize=True)
    A = np.column_stack([2 * Cf[:, 2, 0, 2], 2 * Cf[:, 2, 1, 2], Cf[:, 2, 2, 2]])
    e13, e23, e33 = np.linalg.solve(A, -(Cf[:, 2, 0, 0] + Cf[:, 2, 1, 1]))
    e = np.array([[1, 0, e13], [0, 1, e23], [e13, e23, e33]])
    return np.einsum('ijkl,kl->ij', Cf, e)


AXES = [(0, 0, 1), (1, 1, 1)]
rng = np.random.default_rng(3)

# Lines and uniform-stress claim for random stable cubic materials
for _ in range(6):
    c12 = rng.uniform(20, 150)
    C, S, s = cubic(c12 + rng.uniform(20, 150), c12, rng.uniform(20, 150))
    for axis in AXES:
        eps = film_strain(S, axis, 1.0)
        normal = unit(axis)
        back = np.einsum('ijkl,kl->ij', C, eps)
        assert np.allclose(back, I3 - np.outer(normal, normal), atol=1e-10)
        b0, b1 = line_coefficients(s, axis)
        for psi, phi in rng.uniform(0, [np.pi / 2, 2 * np.pi], (30, 2)):
            direct = strain_along(eps, axis, psi, phi)
            assert abs(direct - b0 - b1 * np.sin(psi)**2) < 1e-12
        M = biaxial_modulus(s, axis)
        assert np.allclose(stress_at_equal_strain(C, axis) / M,
                           np.diag([1, 1, 0]), atol=1e-10)

# Isotropic limit: both slopes must equal (1+nu)/E
young, nu = 100.0, 0.3
lam, mu = young * nu / ((1 + nu) * (1 - 2 * nu)), young / (2 * (1 + nu))
_, S_iso, _ = cubic(lam + 2 * mu, lam, mu)
for axis in AXES:
    e = film_strain(S_iso, axis, 1.0)
    rise = strain_along(e, axis, np.pi / 2, 0.4) - strain_along(e, axis, 0, 0)
    assert abs(rise - (1 + nu) / young) < 1e-12

# Worked example: rough typical values for copper at room temperature
c11, c12, c44 = 168.0, 121.0, 75.0
a0, wavelength, sigma = 0.3615, 0.15406, 0.200
C, S, s = cubic(c11, c12, c44)
s11, s12, s44 = s
s0 = s11 - s12 - s44 / 2
azimuths = np.linspace(0, 2 * np.pi, 181)


def azimuth_spread(axis):
    eps = film_strain(S, axis, sigma)
    return np.ptp([strain_along(eps, axis, np.pi / 4, p) for p in azimuths])


# Converse: only <001> and <111> are free of azimuth dependence
for h, k, l in itertools.product(range(5), repeat=3):
    if h >= k >= l and h > 0:
        special = (k == 0 and l == 0) or (h == k == l)
        relative = azimuth_spread((h, k, l)) / abs(sigma * s0)
        assert relative < 1e-10 if special else relative > 0.02
stress_110 = stress_at_equal_strain(C, (1, 1, 0))
assert abs(stress_110[0, 0] - stress_110[1, 1]) > 1.0


def signed_permutations(v):
    return sorted({tuple(a * b for a, b in zip(p, q))
                   for p in itertools.permutations(v)
                   for q in itertools.product((1, -1), repeat=3)}, reverse=True)


def accessible_poles(axis, max_tilt_deg=78.0):
    poles = []
    for family in [(2, 2, 2), (4, 0, 0), (2, 2, 0), (3, 1, 1), (3, 3, 1), (4, 2, 0)]:
        seen = set()
        for hkl in signed_permutations(family):
            c = min(1.0, unit(hkl) @ unit(axis))
            if c > np.cos(np.radians(max_tilt_deg)) and round(c, 6) not in seen:
                seen.add(round(c, 6))
                poles.append((family, np.array(hkl, float), np.arccos(c)))
    return sorted(poles, key=lambda p: p[2])


def diffraction(axis, stress):
    """Bragg angles and actual tilts of the finitely deformed lattice."""
    inverse_F = np.linalg.inv(I3 + film_strain(S, axis, stress))
    theta, sin2, strain = [], [], []
    for _, hkl, _ in accessible_poles(axis):
        G = inverse_F.T @ hkl / a0
        th = np.arcsin(wavelength * np.linalg.norm(G) / 2)
        a_measured = wavelength * np.linalg.norm(hkl) / (2 * np.sin(th))
        theta.append(th)
        sin2.append(np.sum(np.cross(unit(G), unit(axis))**2))
        strain.append(a_measured / a0 - 1)
    return np.array(theta), np.array(sin2), np.array(strain)


def spread_texture_stress(axis, width_deg):
    """Stress inferred for a Gaussian fibre-axis spread, width_deg per tilt component."""
    beta = np.linspace(-np.pi, np.pi, 3600, endpoint=False)[:, None]
    equivalents = np.array([unit(v) for v in signed_permutations(axis)])
    sin2, strain = [], []
    for _, hkl, psi in accessible_poles(axis):
        n, N0 = unit(hkl), unit(axis)
        along = n * (n @ N0)
        N = along + (N0 - along) * np.cos(beta) + np.cross(n, N0) * np.sin(beta)
        off = np.arccos(np.clip(N @ equivalents.T, -1, 1))
        w = np.exp(-0.5 * (off / np.radians(width_deg))**2).sum(axis=1)
        w /= w.sum()
        mean_stress = sigma * (I3 - np.einsum('b,bi,bj->ij', w, N, N))
        strain.append(n @ np.einsum('ijkl,kl->ij', S, mean_stress) @ n)
        sin2.append(np.sin(psi)**2)
    return np.polyfit(sin2, strain, 1)[0] / line_coefficients(s, axis)[1]


# Hill average shear modulus from tensor invariants, checked with closed forms
def isotropic_mu(T):
    return (3 * np.einsum('ijij', T) - np.einsum('iijj', T)) / 30


g_voigt, g_reuss = isotropic_mu(C), 1 / (4 * isotropic_mu(S))
assert abs(g_voigt - (c11 - c12 + 3 * c44) / 5) < 1e-9
assert abs(g_reuss - 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))) < 1e-9
g_hill = (g_voigt + g_reuss) / 2

print(f"Inputs: C11 {c11:.0f}, C12 {c12:.0f}, C44 {c44:.0f} GPa")
print(f"Inputs: a0 {a0:.4f} nm, wavelength {wavelength:.5f} nm")
print(f"Input: applied stress {sigma*1e3:.0f} MPa")
print(f"s11 {s11*1e3:.3f}, s12 {s12*1e3:.3f}, s44 {s44*1e3:.3f} 1/TPa")
print(f"s0 = s11-s12-s44/2: {s0*1e3:.3f} 1/TPa")
print(f"Hill shear modulus {g_hill:.2f} GPa")
print(f"Isotropic slope per stress 1/(2G): {1e3/(2*g_hill):.3f} 1/TPa")

slopes = {}
for axis in AXES:
    name = "(%d%d%d)" % axis
    b0, b1 = line_coefficients(s, axis)
    theta, sin2, strain = diffraction(axis, sigma)
    slope, intercept = np.polyfit(sin2, strain, 1)
    slopes[axis] = slope
    inferred = slope / b1
    assert abs(inferred / sigma - 1) < b1 * sigma  # error is of order the strain
    curvature = np.max(np.abs(strain - sigma * (b0 + b1 * sin2)))
    _, sin2_small, strain_small = diffraction(axis, sigma / 10)
    curvature_small = np.max(np.abs(
        strain_small - sigma / 10 * (b0 + b1 * sin2_small)))
    assert 95 < curvature / curvature_small < 105  # neglected term is quadratic

    eps = film_strain(S, axis, sigma)
    tilt0 = brentq(lambda p: strain_along(eps, axis, p, 0.7), 0, np.pi / 2)
    zero_formula = (-2 * s12 / (s11 - s12) if axis == (0, 0, 1)
                    else 2 * (s44 - 2 * s11 - 4 * s12) / (3 * s44))
    assert abs(np.sin(tilt0)**2 - zero_formula) < 1e-9

    d_theta = np.radians(0.01) / 2
    d_strain = np.sin(theta) / np.sin(theta + d_theta) - 1
    weights = (sin2 - sin2.mean()) / np.sum((sin2 - sin2.mean())**2)
    peak_error = np.sqrt(np.sum((weights * d_strain)**2)) / b1
    assert abs(spread_texture_stress(axis, 0.5) / sigma - 1) < 5e-3
    spread = spread_texture_stress(axis, 5.0)
    changed = (c11 + 2, c12, c44) if axis == (0, 0, 1) else (c11, c12, c44 + 2)
    stress_changed = slope / line_coefficients(cubic(*changed)[2], axis)[1]
    wrong_a0 = 1.001 * a0
    strain_wrong = (1 + strain) * a0 / wrong_a0 - 1
    stress_wrong = np.polyfit(sin2, strain_wrong, 1)[0] / b1

    print(f"{name} film: reflection, ideal tilt deg, actual tilt deg,"
          " sin^2, 2theta deg, strain 1e-3")
    for (family, _, psi), th, x, e in zip(accessible_poles(axis), theta, sin2, strain):
        print("  %d%d%d" % family, f"{np.degrees(psi):6.2f}"
              f" {np.degrees(np.arcsin(np.sqrt(x))):6.2f} {x:.4f}"
              f" {np.degrees(2*th):8.3f} {e*1e3:7.3f}")
    print(f"{name} per stress: intercept {b0*1e3:.3f}, slope {b1*1e3:.3f} 1/TPa")
    print(f"{name} predicted: intercept {sigma*b0*1e3:.4f}e-3,"
          f" slope {sigma*b1*1e3:.4f}e-3")
    print(f"{name} fitted: intercept {intercept*1e3:.4f}e-3, slope {slope*1e3:.4f}e-3")
    print(f"{name} stress from fit {inferred*1e3:.2f} MPa;"
          f" largest finite-strain deviation {curvature*1e6:.2f}e-6")
    print(f"{name} biaxial modulus {biaxial_modulus(s, axis):.1f} GPa;"
          f" strain-free tilt {np.degrees(tilt0):.2f} deg")
    print(f"{name} stress error from 0.01 deg in 2theta: {peak_error*1e3:.2f} MPa")
    print(f"{name} stress with 5 deg axis spread per tilt component: {spread*1e3:.1f} MPa")
    print(f"{name} stress if {'C11' if axis == (0, 0, 1) else 'C44'} is taken"
          f" 2 GPa higher: {stress_changed*1e3:.1f} MPa")
    print(f"{name} stress with isotropic Hill slope: {slope*2*g_hill*1e3:.1f} MPa")
    print(f"{name} a0 taken 0.1% high: slope gives {stress_wrong*1e3:.1f} MPa,"
          f" psi=0 alone {strain_wrong[0]/b0*1e3:.1f} MPa")

ratio = slopes[(0, 0, 1)] / slopes[(1, 1, 1)]
zener = 2 * c44 / (c11 - c12)
assert abs(ratio / zener - 1) < 0.01  # finite strain shifts the fitted slopes
minor = sigma * (stress_at_equal_strain(C, (0, 0, 1))[0, 0]
                 / stress_at_equal_strain(C, (1, 1, 1))[0, 0])
print(f"Fitted slope ratio (001)/(111) {ratio:.3f}; Zener ratio {zener:.3f}")
print(f"Stress in (001) grains of a (111) film at equal strain: {minor*1e3:.1f} MPa")
print("(110) film, equal stress, tilt 45 deg: azimuth spread of strain"
      f" {azimuth_spread((1, 1, 0))*1e3:.3f}e-3")
print("success")
```

Output:

```
Inputs: C11 168, C12 121, C44 75 GPa
Inputs: a0 0.3615 nm, wavelength 0.15406 nm
Input: applied stress 200 MPa
s11 14.997, s12 -6.279, s44 13.333 1/TPa
s0 = s11-s12-s44/2: 14.610 1/TPa
Hill shear modulus 47.18 GPa
Isotropic slope per stress 1/(2G): 10.597 1/TPa
(001) film: reflection, ideal tilt deg, actual tilt deg, sin^2, 2theta deg, strain 1e-3
  400   0.00   0.00 0.0000  117.405  -2.512
  311  25.24  25.15 0.1806   90.137  -1.742
  420  26.57  26.47 0.1986  145.312  -1.665
  220  45.00  44.88 0.4979   74.160  -0.391
  331  46.51  46.39 0.5242  136.581  -0.279
  222  54.74  54.62 0.6648   95.107   0.319
  420  63.43  63.34 0.7986  144.388   0.888
  311  72.45  72.38 0.9084   89.783   1.355
  331  76.74  76.68 0.9469  136.068   1.518
(001) per stress: intercept -12.558, slope 21.277 1/TPa
(001) predicted: intercept -2.5117e-3, slope 4.2553e-3
(001) fitted: intercept -2.5104e-3, slope 4.2555e-3
(001) stress from fit 200.01 MPa; largest finite-strain deviation 2.26e-6
(001) biaxial modulus 114.7 GPa; strain-free tilt 50.20 deg
(001) stress error from 0.01 deg in 2theta: 2.93 MPa
(001) stress with 5 deg axis spread per tilt component: 199.2 MPa
(001) stress if C11 is taken 2 GPa higher: 208.5 MPa
(001) stress with isotropic Hill slope: 401.6 MPa
(001) a0 taken 0.1% high: slope gives 199.8 MPa, psi=0 alone 279.3 MPa
(111) film: reflection, ideal tilt deg, actual tilt deg, sin^2, 2theta deg, strain 1e-3
  222   0.00   0.00 0.0000   95.218  -0.564
  331  22.00  21.98 0.1400  136.610  -0.377
  311  29.50  29.46 0.2419   89.965  -0.241
  220  35.26  35.23 0.3327   74.136  -0.120
  420  39.23  39.19 0.3994  144.717  -0.031
  331  48.53  48.49 0.5607  136.448   0.184
  400  54.74  54.70 0.6661  116.873   0.325
  311  58.52  58.48 0.7267   89.891   0.405
  222  70.53  70.50 0.8886   95.070   0.621
  420  75.04  75.02 0.9332  144.462   0.681
(111) per stress: intercept -2.818, slope 6.667 1/TPa
(111) predicted: intercept -0.5637e-3, slope 1.3333e-3
(111) fitted: intercept -0.5636e-3, slope 1.3334e-3
(111) stress from fit 200.00 MPa; largest finite-strain deviation 0.22e-6
(111) biaxial modulus 259.9 GPa; strain-free tilt 40.56 deg
(111) stress error from 0.01 deg in 2theta: 10.70 MPa
(111) stress with 5 deg axis spread per tilt component: 201.6 MPa
(111) stress if C44 is taken 2 GPa higher: 205.3 MPa
(111) stress with isotropic Hill slope: 125.8 MPa
(111) a0 taken 0.1% high: slope gives 199.8 MPa, psi=0 alone 554.3 MPa
Fitted slope ratio (001)/(111) 3.192; Zener ratio 3.191
Stress in (001) grains of a (111) film at equal strain: 88.3 MPa
(110) film, equal stress, tilt 45 deg: azimuth spread of strain 0.730e-3
success
```
